# Resonant charge exchange: the gerade–ungerade phase and the squared-logarithm cross section: a numerical check

```python
# Resonant charge exchange A+ + A -> A + A+ on a straight path R^2 = b^2 + (v t)^2.
# Result under test (Hartree atomic units):
#   P(b) = sin^2(eta),  eta = (1/2) * integral of Delta(R(t)) dt,  Delta = E_u - E_g
#   Delta = D0*exp(-alpha*R)  gives  eta = (D0/v)*b*K1(alpha*b)  and, for small v,
#   sigma = (pi/2)*(bstar^2 - pi^2/(12 alpha^2)),  eta(bstar) = exp(-Euler)/2,
#   whose leading term is (pi/(2 alpha^2)) * ln(D0/(alpha v))^2.
# b: impact parameter, v: relative speed, sigma: charge-exchange cross section.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import k0e, k1, k1e
from pyscf import gto, scf
from pyscf.data import elements

EULER = np.euler_gamma
ETA_STAR = np.exp(-EULER) / 2

# ---------- 1. Phase formula against a full time-dependent electron ----------
# One electron in two moving wells -1/cosh^2; each well alone binds one state.
n_grid, dx = 160, 0.25
x = (np.arange(n_grid) - n_grid / 2 + 0.5) * dx
k = 2 * np.pi * np.fft.fftfreq(n_grid, dx)


def wells(R):
    return -1 / np.cosh(x - R / 2) ** 2 - 1 / np.cosh(x + R / 2) ** 2


kinetic = np.fft.ifft(0.5 * k[:, None] ** 2
                      * np.fft.fft(np.eye(n_grid), axis=0), axis=0).real
R_1d = np.arange(4.0, 16.6, 0.5)
gap_1d = []
for R in R_1d:
    lev = eigh(kinetic + np.diag(wells(R)), eigvals_only=True)
    gap_1d.append(lev[1] - lev[0])
ln_gap_1d = CubicSpline(R_1d, np.log(gap_1d))

v_1d, dt = 0.05, 0.05
b_1d = np.array([4.5, 5.0, 6.0])
t_end = 14.0 / v_1d
n_steps = int(round(2 * t_end / dt))
R_start = np.sqrt(b_1d ** 2 + (v_1d * t_end) ** 2)[:, None]
psi = (1 / np.cosh(x - R_start / 2)).astype(complex)
full_kick = np.exp(-0.5j * k ** 2 * dt)
half_kick = np.exp(-0.25j * k ** 2 * dt)
psi = np.fft.ifft(half_kick * np.fft.fft(psi, axis=1), axis=1)
for step in range(n_steps):
    t_mid = -t_end + (step + 0.5) * dt
    R_now = np.sqrt(b_1d ** 2 + (v_1d * t_mid) ** 2)[:, None]
    psi = psi * np.exp(-1j * dt * wells(R_now))
    psi = np.fft.ifft(full_kick * np.fft.fft(psi, axis=1), axis=1)
psi = np.fft.ifft(half_kick.conj() * np.fft.fft(psi, axis=1), axis=1)
density = np.abs(psi) ** 2
P_dynamic = density[:, x < 0].sum(axis=1) / density.sum(axis=1)
t_fine = np.linspace(-t_end, t_end, 8001)
P_phase = []
for b in b_1d:
    path = np.sqrt(b ** 2 + (v_1d * t_fine) ** 2)
    P_phase.append(np.sin(0.5 * trapezoid(np.exp(ln_gap_1d(path)), t_fine)) ** 2)
P_phase = np.array(P_phase)
# The tolerance covers the finite speed: the start state carries no boost.
assert np.max(np.abs(P_dynamic - P_phase)) < 0.015

print("Moving-well test, speed = %.3f a.u." % v_1d)
for b, p_dyn, p_ph in zip(b_1d, P_dynamic, P_phase):
    print("  b = %.1f bohr: P dynamic = %.4f, P phase formula = %.4f"
          % (b, p_dyn, p_ph))

# ---------- 2. Phase and cross section for exponential splitting ----------
for D0, al, b, v in [(3.0, 0.7, 6.0, 0.02), (20.0, 0.5, 15.0, 0.01)]:
    by_time = 0.5 * 2 / v * quad(
        lambda s: D0 * np.exp(-al * np.hypot(b, s)), 0, 80, epsabs=1e-13)[0]
    assert abs(by_time / (D0 / v * b * k1(al * b)) - 1) < 1e-7

z = np.linspace(0, 40, 2000001)
z[0] = 1e-12
bessel_phase = z * k1(z)


def reduced_integral(lam):
    """Direct quadrature of z*sin^2(lam*z*K1(z)) over z = alpha*b."""
    return trapezoid(z * np.sin(lam * bessel_phase) ** 2, z)


def z_star(ln_lam):
    """alpha*bstar: the place where the phase equals exp(-Euler)/2."""
    def excess(y):
        return ln_lam + np.log(y) + np.log(k1e(y)) - y - np.log(ETA_STAR)
    return brentq(excess, 0.5, ln_lam + 50, xtol=1e-12)


L = np.log(50.0)
pure_direct = trapezoid(z * np.sin(np.exp(L - z)) ** 2, z)
pure_formula = ((L + EULER + np.log(2)) ** 2 - np.pi ** 2 / 12) / 4
assert abs(pure_direct - pure_formula) < 1e-3
print("Critical phase exp(-Euler)/2 = %.4f rad" % ETA_STAR)
print("Pure exponential phase, L = ln 50: direct %.5f, formula %.5f"
      % (pure_direct, pure_formula))

print("Integral of z sin^2(eta) for eta = Lam z K1(z), dimensionless:")
for lam, tol in [(1e2, 3e-3), (1e4, 1e-3)]:
    direct = reduced_integral(lam)
    zs = z_star(np.log(lam))
    formula = (zs ** 2 - np.pi ** 2 / 12) / 4
    assert abs(formula / direct - 1) < tol
    print("  Lam = %.0e: z* = %.4f, direct %.4f, formula %.4f"
          % (lam, zs, direct, formula))

limit_ratios = []
for ln_lam in [1e1, 1e2, 1e3, 1e4]:
    limit_ratios.append((z_star(ln_lam) / ln_lam) ** 2)
    print("  ln Lam = %.0f: (z*/ln Lam)^2 = %.4f" % (ln_lam, limit_ratios[-1]))
assert all(np.diff(limit_ratios) < 0) and abs(limit_ratios[-1] - 1) < 0.002
ln_big = 1e4
z_series = ln_big + 0.5 * np.log(np.pi * ln_big / 2) + EULER + np.log(2)
assert abs(z_star(ln_big) - z_series) < 0.005

# ---------- 3. Li+ + Li: splitting in the frozen field of two Li+ cores ----------
basis = [[0, [0.008 * 2.8 ** i, 1.0]] for i in range(11)]
basis += [[1, [0.010 * 2.5 ** i, 1.0]] for i in range(5)]
basis += [[2, [0.015 * 3.0 ** i, 1.0]] for i in range(2)]
big_basis = basis + [[2, [0.135, 1.0]], [3, [0.02, 1.0]], [3, [0.06, 1.0]]]
Z_REFLECTION = {0: [1], 1: [1, 1, -1], 2: [1, -1, 1, -1, 1],
                3: [1, -1, 1, -1, 1, -1, 1]}


def li_pair(R, shells):
    """Core energy and valence levels even (g) and odd (u) under z -> -z."""
    mol = gto.M(atom=[["Li", (0, 0, -R / 2)], ["Li", (0, 0, R / 2)]],
                unit="Bohr", charge=2, spin=0, basis={"Li": shells}, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    e_core = mf.kernel()
    assert mf.converged
    fock, overlap = mf.get_fock(), mf.get_ovlp()
    sign = np.concatenate([Z_REFLECTION[int(mol.bas_angular(i))]
                           for i in range(mol.nbas // 2)])
    levels = []
    for parity in (1, -1):
        U = np.vstack([np.eye(len(sign)), np.diag(parity * sign)]) / np.sqrt(2)
        block = eigh(U.T @ fock @ U, U.T @ overlap @ U, eigvals_only=True)
        levels.append(block[1])      # block[0] is the occupied core orbital
    return e_core, levels[0], levels[1]


ion = scf.RHF(gto.M(atom="Li 0 0 0", charge=1, spin=0, basis={"Li": basis},
                    verbose=0))
ion.conv_tol = 1e-11
e_ion = ion.kernel()
e_2s = ion.mo_energy[1]
gamma_atom = np.sqrt(-2 * e_2s)

R_li = np.arange(5.0, 29.1, 2.0)
pairs = np.array([li_pair(R, basis) for R in R_li])
split = pairs[:, 2] - pairs[:, 1]
assert np.all(split > 0)
i21 = int(np.argmin(np.abs(R_li - 21)))
_, g_big, u_big = li_pair(21.0, big_basis)
basis_change = (u_big - g_big) / split[i21] - 1
# A relative change d of the splitting moves sigma only by about 2d/(alpha*bstar).
assert abs(basis_change) < 0.10
interaction = pairs[i21, 0] + pairs[i21, 1:].mean() - 2 * e_ion - e_2s

ln_split = CubicSpline(R_li, np.log(split))
decay_15, decay_23 = -ln_split(15.0, 1), -ln_split(23.0, 1)
assert decay_15 < decay_23 < gamma_atom
window = (R_li >= 15) & (R_li <= 27)
slope, intercept = np.polyfit(R_li[window], np.log(split[window]), 1)
alpha, delta0 = -slope, np.exp(intercept)
fit_error = np.max(np.abs(np.log(split[window]) - intercept
                          - slope * R_li[window]))

print("Li 2s level = %.5f hartree, tail exponent = %.4f 1/bohr"
      % (e_2s, gamma_atom))
for R, d in zip(R_li, split):
    print("  R = %.0f bohr: splitting = %.4e hartree" % (R, d))
print("Larger basis changes splitting at 21 bohr by %.2f %%" % (100 * basis_change))
print("Local decay rate at 15, 23 bohr = %.4f, %.4f 1/bohr" % (decay_15, decay_23))
print("Fit 15-27 bohr: alpha = %.4f 1/bohr, Delta0 = %.3f hartree" % (alpha, delta0))
print("Largest fit error in ln(splitting) = %.3f" % fit_error)


def li_splitting(R):
    R_last = R_li[-1]
    inside = ln_split(np.minimum(R, R_last))
    return np.exp(inside + ln_split(R_last, 1) * np.maximum(R - R_last, 0))


b_cut = R_li[0]
b_coarse = np.linspace(b_cut, 45, 201)
s = np.linspace(0, 60, 1201)
phase_times_v = trapezoid(li_splitting(np.hypot(b_coarse[:, None], s)), s, axis=1)
b_fine = np.linspace(b_cut, 45, 40001)
phase_fine = np.exp(CubicSpline(b_coarse, np.log(phase_times_v))(b_fine))


def sigma_computed(v):
    """Cross section from the computed splitting; mean P = 1/2 inside b_cut."""
    outer = 2 * np.pi * trapezoid(b_fine * np.sin(phase_fine / v) ** 2, b_fine)
    return outer + np.pi * b_cut ** 2 / 2


def sigma_exponential(v):
    return 2 * np.pi / alpha ** 2 * reduced_integral(delta0 / (alpha * v))


amu = const.physical_constants["atomic mass constant"][0] / const.m_e
mu = elements.MASSES[3] * amu / 2
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
speeds = np.array([0.005, 0.01, 0.02, 0.04])
sig_full, sig_exp = [], []
print("Li+ + Li; sigma in bohr^2: computed splitting / exponential / formula")
for v in speeds:
    b_star = z_star(np.log(delta0 / (alpha * v))) / alpha
    formula = np.pi / 2 * (b_star ** 2 - np.pi ** 2 / (12 * alpha ** 2))
    sig_full.append(sigma_computed(v))
    sig_exp.append(sigma_exponential(v))
    assert abs(formula / sig_exp[-1] - 1) < 2e-3
    assert abs(sig_exp[-1] / sig_full[-1] - 1) < 0.05
    print("  v = %.3f a.u., b* = %.2f bohr: %.1f / %.1f / %.1f"
          % (v, b_star, sig_full[-1], sig_exp[-1], formula))
sig_full, sig_exp = np.array(sig_full), np.array(sig_exp)
print("Largest error from b < %.0f bohr = %.1f bohr^2"
      % (b_cut, np.pi * b_cut ** 2 / 2))

# Slope of sqrt(sigma) against ln v, from quadrature and from the formula.
v0, h = 0.01, 0.1
slope_num = (np.sqrt(sigma_exponential(v0 * np.exp(h)))
             - np.sqrt(sigma_exponential(v0 * np.exp(-h)))) / (2 * h)
z0 = z_star(np.log(delta0 / (alpha * v0)))
slope_formula = -np.sqrt(np.pi / 2) / alpha * k1e(z0) / k0e(z0)
assert abs(slope_num / slope_formula - 1) < 0.02
line = np.polyfit(np.log(speeds), np.sqrt(sig_full), 1)
line_error = np.max(np.abs(np.polyval(line, np.log(speeds)) / np.sqrt(sig_full) - 1))
assert abs(line[0] / slope_formula - 1) < 0.12
assert line_error < 0.02
print("Slope d sqrt(sigma)/d ln v at v = %.2f a.u.:" % v0)
print("  exponential %.4f, formula %.4f bohr" % (slope_num, slope_formula))
print("Line through computed sqrt(sigma): %.3f + (%.3f) ln v bohr"
      % (line[1], line[0]))
print("Largest deviation from that line = %.2f %%" % (100 * line_error))

energy_cm = 0.5 * mu * speeds ** 2
assert abs(interaction) / energy_cm[0] < 0.05
print("Mean ion-atom interaction at 21 bohr = %.2e hartree" % interaction)
print("Centre-of-mass energy at v = %.3f a.u. = %.4f hartree"
      % (speeds[0], energy_cm[0]))
print("Main result at v = %.2f a.u. (%.3e m/s, %.2f eV c.m.):"
      % (speeds[1], speeds[1] * const.alpha * const.c, energy_cm[1] * hartree_ev))
print("  sigma = %.1f bohr^2 = %.3e m^2" % (sig_full[1], sig_full[1] * bohr ** 2))
print("all tests passed")
```

Running it gives:

```
Moving-well test, speed = 0.050 a.u.
  b = 4.5 bohr: P dynamic = 0.3169, P phase formula = 0.3204
  b = 5.0 bohr: P dynamic = 0.9975, P phase formula = 0.9980
  b = 6.0 bohr: P dynamic = 0.3626, P phase formula = 0.3613
Critical phase exp(-Euler)/2 = 0.2807 rad
Pure exponential phase, L = ln 50: direct 6.50871, formula 6.50866
Integral of z sin^2(eta) for eta = Lam z K1(z), dimensionless:
  Lam = 1e+02: z* = 7.1330, direct 12.4981, formula 12.5142
  Lam = 1e+04: z* = 11.9781, direct 35.6539, formula 35.6632
  ln Lam = 10: (z*/ln Lam)^2 = 1.6382
  ln Lam = 100: (z*/ln Lam)^2 = 1.0779
  ln Lam = 1000: (z*/ln Lam)^2 = 1.0099
  ln Lam = 10000: (z*/ln Lam)^2 = 1.0012
Li 2s level = -0.19627 hartree, tail exponent = 0.6265 1/bohr
  R = 5 bohr: splitting = 1.2650e-01 hartree
  R = 7 bohr: splitting = 8.4303e-02 hartree
  R = 9 bohr: splitting = 4.7349e-02 hartree
  R = 11 bohr: splitting = 2.3541e-02 hartree
  R = 13 bohr: splitting = 1.0503e-02 hartree
  R = 15 bohr: splitting = 4.2739e-03 hartree
  R = 17 bohr: splitting = 1.6314e-03 hartree
  R = 19 bohr: splitting = 5.9683e-04 hartree
  R = 21 bohr: splitting = 2.1156e-04 hartree
  R = 23 bohr: splitting = 7.2928e-05 hartree
  R = 25 bohr: splitting = 2.4119e-05 hartree
  R = 27 bohr: splitting = 7.2389e-06 hartree
  R = 29 bohr: splitting = 1.6295e-06 hartree
Larger basis changes splitting at 21 bohr by 0.69 %
Local decay rate at 15, 23 bohr = 0.4678, 0.5412 1/bohr
Fit 15-27 bohr: alpha = 0.5299 1/bohr, Delta0 = 13.346 hartree
Largest fit error in ln(splitting) = 0.121
Li+ + Li; sigma in bohr^2: computed splitting / exponential / formula
  v = 0.005 a.u., b* = 21.26 bohr: 714.5 / 704.9 / 705.2
  v = 0.010 a.u., b* = 19.89 bohr: 625.4 / 616.6 / 616.8
  v = 0.020 a.u., b* = 18.52 bohr: 542.2 / 533.9 / 534.1
  v = 0.040 a.u., b* = 17.14 bohr: 463.2 / 456.8 / 457.0
Largest error from b < 5 bohr = 39.3 bohr^2
Slope d sqrt(sigma)/d ln v at v = 0.01 a.u.:
  exponential -2.4853, formula -2.4751 bohr
Line through computed sqrt(sigma): 13.481 + (-2.502) ln v bohr
Largest deviation from that line = 0.07 %
Mean ion-atom interaction at 21 bohr = -4.57e-04 hartree
Centre-of-mass energy at v = 0.005 a.u. = 0.0791 hartree
Main result at v = 0.01 a.u. (2.188e+04 m/s, 8.61 eV c.m.):
  sigma = 625.4 bohr^2 = 1.751e-18 m^2
all tests passed
```
